# The hydrogen molecular ion from two 1s orbitals with adjustable exponent

## Problem

One electron moves in the field of two protons, $a$ and $b$, held at rest a distance $R$ apart. Relativity and the motion of the protons are neglected. The electron is at distances $r_a$ and $r_b$ from the protons, and the Hamiltonian, with the proton repulsion included, is

$$
H=-\frac{\hbar^2}{2m_e}\nabla^2-\frac{e^2}{4\pi\varepsilon_0 r_a}-\frac{e^2}{4\pi\varepsilon_0 r_b}+\frac{e^2}{4\pi\varepsilon_0 R}.
$$

The trial states are $\psi_\pm\propto\phi_a\pm\phi_b$, built from the normalized orbitals

$$
\phi_a=\sqrt{\frac{\zeta^3}{\pi a_0^3}}\;e^{-\zeta r_a/a_0},\qquad
\phi_b=\sqrt{\frac{\zeta^3}{\pi a_0^3}}\;e^{-\zeta r_b/a_0},\qquad \zeta>0 .
$$

Here $a_0=4\pi\varepsilon_0\hbar^2/(m_ee^2)$ is the Bohr radius and $E_h=e^2/(4\pi\varepsilon_0a_0)$ is the hartree. Two consequences are used below: $\hbar^2/(m_ea_0^2)=E_h$ and $e^2/(4\pi\varepsilon_0R)=E_h\,a_0/R$.

(a) Calculate the overlap integral $S$, the Coulomb integral $J$ and the resonance integral $K$:

$$
S=\int\phi_a\phi_b\,dV,\qquad
J=\int\phi_a^2\,\frac{e^2}{4\pi\varepsilon_0r_b}\,dV,\qquad
K=\int\phi_a\phi_b\,\frac{e^2}{4\pi\varepsilon_0r_b}\,dV .
$$

(b) Find the energies $E_\pm$ of the two trial states.

(c) For $\zeta=1$, decide at which distances each state lies below a hydrogen atom and a distant proton. Find the equilibrium distance and the binding energy.

(d) Let $\zeta$ vary together with $R$ and find the new equilibrium.

(e) Compare the kinetic and potential energies in the two cases, and say what the trial state still misses.

The binding energy $D$ is the depth of the minimum of $E_+(R)$ below the atomic energy $-E_h/2$. It contains no zero-point vibration. The name "resonance integral" is also used for the whole matrix element of $H$ between $\phi_a$ and $\phi_b$; here it means $K$ as defined above.

## Solution

### (a) The three integrals

**Coordinates.** Products of $\phi_a$ and $\phi_b$ depend on $r_a+r_b$, which suggests

$$
\lambda=\frac{r_a+r_b}{R}\ge1,\qquad \mu=\frac{r_a-r_b}{R},\quad -1\le\mu\le1,
$$

with the angle $\varphi$ about the axis. Put $a$ at $z=-R/2$ and $b$ at $z=+R/2$, and let $\rho$ be the distance from the axis. From $r_a^2-r_b^2=2Rz$ and $r_a^2+r_b^2=2\rho^2+2z^2+R^2/2$ one obtains

$$
z=\frac R2\lambda\mu,\qquad \rho=\frac R2\sqrt{(\lambda^2-1)(1-\mu^2)} .
$$

The Jacobian is

$$
\frac{\partial\rho}{\partial\lambda}\frac{\partial z}{\partial\mu}-\frac{\partial\rho}{\partial\mu}\frac{\partial z}{\partial\lambda}
=\frac{R^2}{4}\,\frac{\lambda^2(1-\mu^2)+\mu^2(\lambda^2-1)}{\sqrt{(\lambda^2-1)(1-\mu^2)}} .
$$

The numerator of the last fraction is $\lambda^2-\mu^2$. Multiplication by $\rho$ cancels the root, so

$$
dV=\frac{R^3}{8}(\lambda^2-\mu^2)\,d\lambda\,d\mu\,d\varphi .
$$

**Overlap.** Let $w=\zeta R/a_0$, the distance measured in orbital radii. Then $\phi_a\phi_b=(\zeta^3/\pi a_0^3)\,e^{-w\lambda}$. The $\varphi$ integral gives $2\pi$, and the constants combine to $w^3/4$:

$$
S=\frac{w^3}{4}\int_1^\infty\! e^{-w\lambda}\int_{-1}^{1}(\lambda^2-\mu^2)\,d\mu\,d\lambda
=\frac{w^3}{2}\left(A_2-\frac{A_0}{3}\right),\qquad A_n=\int_1^\infty\lambda^ne^{-w\lambda}d\lambda .
$$

Integration by parts gives $A_n=(e^{-w}+nA_{n-1})/w$, hence

$$
A_0=\frac{e^{-w}}{w},\qquad A_1=e^{-w}\left(\frac1w+\frac1{w^2}\right),\qquad
A_2=e^{-w}\left(\frac1w+\frac2{w^2}+\frac2{w^3}\right).
$$

Therefore

$$
S=\frac{w^3e^{-w}}{2}\left(\frac{2}{3w}+\frac{2}{w^2}+\frac{2}{w^3}\right)
=e^{-w}\left(1+w+\frac{w^2}{3}\right).
$$

**Coulomb integral.** $J$ is the magnitude of the attraction between proton $b$ and the spherical charge cloud $e\phi_a^2$. Charge inside radius $R$ acts as if it were at the centre; a shell of radius $r>R$ gives the constant potential of its interior. With $x=\zeta r/a_0$, the fraction of charge in a shell is $4\pi r^2\phi_a^2dr=4x^2e^{-2x}dx$, and

$$
J=\frac{e^2}{4\pi\varepsilon_0}\left[\frac1R\int_0^w4x^2e^{-2x}dx+\frac{\zeta}{a_0}\int_w^\infty4x\,e^{-2x}dx\right].
$$

The antiderivatives are $-(1+2x+2x^2)e^{-2x}$ and $-(1+2x)e^{-2x}$. Since $\zeta/a_0=w/R$, the bracket equals

$$
\frac1R\left[1-(1+2w+2w^2)e^{-2w}+(w+2w^2)e^{-2w}\right]=\frac{1-(1+w)e^{-2w}}{R} .
$$

With $a_0/R=\zeta/w$ this becomes

$$
J=\zeta E_h\,j,\qquad j=\frac{1-(1+w)e^{-2w}}{w}.
$$

**Resonance integral.** Here $r_b=R(\lambda-\mu)/2$, and the factor $\lambda-\mu$ cancels against $\lambda^2-\mu^2$:

$$
K=\frac{e^2}{4\pi\varepsilon_0}\,\frac{w^3}{4}\,\frac2R\int_1^\infty\! e^{-w\lambda}\int_{-1}^1(\lambda+\mu)\,d\mu\,d\lambda
=\frac{e^2}{4\pi\varepsilon_0R}\,w^3A_1 .
$$

Now $w^3A_1=w(1+w)e^{-w}$, so

$$
K=\zeta E_h\,k,\qquad k=(1+w)e^{-w}.
$$

By mirror symmetry, $r_a$ in place of $r_b$ gives the same $K$. Direct quadrature over $r_a$ and $r_b$ confirmed all three integrals at several values of $R$ and $\zeta$.

### (b) The energies

The squared norm of $\phi_a\pm\phi_b$ is $2(1\pm S)$. Let $H_{aa}$ and $H_{ab}$ be the matrix elements of $H$ without the constant proton repulsion. Since $H_{bb}=H_{aa}$,

$$
E_\pm=\frac{H_{aa}\pm H_{ab}}{1\pm S}+\frac{e^2}{4\pi\varepsilon_0R}.
$$

For the kinetic part, $\nabla^2e^{-\kappa r}=(\kappa^2-2\kappa/r)e^{-\kappa r}$ with $\kappa=\zeta/a_0$ gives

$$
-\frac{\hbar^2}{2m_e}\nabla^2\phi_b=E_h\left(-\frac{\zeta^2}{2}+\frac{\zeta a_0}{r_b}\right)\phi_b .
$$

Multiply by $\phi_b$ or $\phi_a$ and integrate. The mean of $a_0/r_b$ in $\phi_b$ is $\zeta\int_0^\infty4xe^{-2x}dx=\zeta$, and between $\phi_a$ and $\phi_b$ it is $K/E_h=\zeta k$. Thus

$$
T_{aa}=\frac{\zeta^2}{2}E_h,\qquad T_{ab}=\zeta^2\left(k-\frac S2\right)E_h .
$$

In $H_{aa}$ the electron is attracted by its own proton ($-\zeta E_h$) and by the other one ($-J$). In $H_{ab}$ each proton contributes $-K$. Hence

$$
H_{aa}=E_h\left(\frac{\zeta^2}{2}-\zeta-\zeta j\right),\qquad
H_{ab}=E_h\left[\zeta^2\left(k-\frac S2\right)-2\zeta k\right].
$$

By the variational principle, $E_+$ is an upper bound to the ground-state energy at the same fixed $R$. The calculated $D$ is therefore a lower bound to the well depth for fixed protons.

### (c) Unit exponent

For $\zeta=1$ the matrix elements reduce to $H_{aa}=-E_h/2-J$ and $H_{ab}=-SE_h/2-K$. The terms with $E_h/2$ combine to $-E_h/2$, leaving

$$
E_\pm+\frac{E_h}{2}=\frac{e^2}{4\pi\varepsilon_0R}-\frac{J\pm K}{1\pm S}
=\left(\frac{e^2}{4\pi\varepsilon_0R}-J\right)\mp\frac{K-SJ}{1\pm S}.
$$

The second form separates two effects. The bracket is the energy change when the electron stays in $\phi_a$ and proton $b$ is brought up. It equals $E_h(1+w)e^{-2w}/w$, which is positive: an undistorted atom repels the proton. Within this model, binding requires the last term, which comes from the superposition of the two orbitals.

**Bonding state.** Insert the integrals and collect terms:

$$
w\left(\frac{1+S}{w}-j-k\right)=S+(1+w)e^{-2w}-w(1+w)e^{-w}
=e^{-w}\left[1-\frac{2w^2}{3}+(1+w)e^{-w}\right].
$$

The depth of $E_+$ below the separated system is therefore

$$
D(w)=E_h\,\frac{e^{-w}}{w(1+S)}\left[\frac{2w^2}{3}-1-(1+w)e^{-w}\right],\qquad w=\frac{R}{a_0}.
$$

It is positive when $2w^2/3$ exceeds $1+(1+w)e^{-w}$. The first quantity rises from 0; the second falls from 2, because its derivative is $-we^{-w}$. They cross once, at $R=1.5246\,a_0$. At smaller distances this trial state lies above the separated system; the position of the crossing depends on the fixed exponent.

**Antibonding state.** The same steps give

$$
E_-+\frac{E_h}{2}=E_h\,\frac{e^{-w}}{w(1-S)}\left[(1+w)e^{-w}-1+\frac{2w^2}{3}\right].
$$

The derivative of $(1+w)e^{-w}$ is $-we^{-w}\ge-w$, so integration from 0 gives $(1+w)e^{-w}\ge1-w^2/2$. The bracket is then at least $w^2/6$, and $E_-$ lies above $-E_h/2$ at every finite distance.

| $R/a_0$ | $E_+/E_h$ | $E_-/E_h$ |
|---|---|---|
| 1.0 | −0.28837 | 0.54540 |
| 2.0 | −0.55377 | −0.16085 |
| 2.5 | −0.56483 | −0.29064 |
| 4.0 | −0.53687 | −0.44489 |
| 6.0 | −0.50907 | −0.49002 |

**The minimum.** $D(w)$ is negative at small $w$, positive beyond the crossing and tends to zero at large $w$, so it has a maximum. Its values at $R/a_0=2.40$, $2.49$ and $2.60$ are $0.064542$, $0.064831$ and $0.064496\,E_h$, which bracket it. The refined position is $R=2.4928\,a_0$. There

$$
S=0.46003,\quad J=0.39157\,E_h,\quad K=0.28877\,E_h,\quad \frac{e^2}{4\pi\varepsilon_0R}=0.40115\,E_h,
$$

$$
\frac{D}{E_h}=\frac{0.39157+0.28877}{1.46003}-0.40115=0.46598-0.40115=0.06483 .
$$

Thus **$R\approx2.49\,a_0$ and $D\approx0.065\,E_h$**, or 131.9 pm and 1.764 eV.

The separated form shows why the antibonding state rises more than the bonding state falls. At this distance $K-SJ=0.1086\,E_h$. Divided by $1+S$ it lowers $E_+$ by $0.0744\,E_h$; divided by $1-S$ it raises $E_-$ by $0.2012\,E_h$. The repulsive bracket then adds $0.0096\,E_h$ to both.

At large distance $S\to0$ and $D\approx\tfrac23we^{-w}E_h$. This decay is too fast. A real atom is polarized by the proton's field, which falls as $1/R^2$; the energy of an induced dipole goes as the field squared, so the true attraction falls as $1/R^4$. The rigid spherical orbital cannot respond in this way.

### (d) Exponent and distance varied together

At fixed $w$, the functions $S$, $j$ and $k$ are constants. The kinetic energy then scales as $\zeta^2$ and every Coulomb energy as $\zeta$, including the proton repulsion $\zeta E_h/w$:

$$
\frac{E_+}{E_h}=\zeta^2t(w)+\zeta v(w),\qquad
t=\frac{\tfrac12-\tfrac S2+k}{1+S},\qquad
v=\frac1w-\frac{1+j+2k}{1+S}.
$$

The pairs $(\zeta,R)$ and $(\zeta,w)$ correspond one to one, so the minimum may be sought in the second pair. Since $t$ is a mean kinetic energy, $t>0$ and the energy is an upward parabola in $\zeta$. For $v<0$ its lowest point is

$$
2\zeta t+v=0\quad\Rightarrow\quad \zeta=-\frac{v}{2t},\qquad \frac{E_+}{E_h}=-\frac{v^2}{4t}.
$$

One variable remains:

| $w$ | $t$ | $v$ | $\zeta$ | $E_+/E_h$ |
|---|---|---|---|---|
| 2.40 | 0.38252 | −0.94706 | 1.2379 | −0.586195 |
| 2.48 | 0.38266 | −0.94748 | 1.2380 | −0.586507 |
| 2.60 | 0.38335 | −0.94785 | 1.2363 | −0.585896 |

For the middle row,

$$
\zeta=\frac{0.94748}{2\times0.38266}=1.2380,\qquad
\frac{R}{a_0}=\frac{w}{\zeta}=\frac{2.48}{1.2380}=2.003 .
$$

The refined minimum is at $w=2.4801$, with $R=2.0033\,a_0$ and $E_+=-0.58651\,E_h$. Hence **$\zeta\approx1.238$, $R\approx2.00\,a_0$ and $D\approx0.087\,E_h$**, or 106.0 pm and 2.354 eV. A direct search in $\zeta$ and $R$, using energies from quadrature, reached the same point.

The value of $w$ has hardly changed from the 2.4928 of part (c). The new state is thus nearly the old one shrunk as a whole by the factor $1/1.238$, orbitals and proton distance together. If $R$ is instead kept at $2.4928\,a_0$, the best exponent is 1.1547 and $D=0.07894\,E_h$; the rest of the gain needs the shorter distance.

The exponent 1.238 belongs to the equilibrium distance. Two limits show how the best $\zeta$ depends on $R$:

- For $R\to\infty$, $S,j,k\to0$, so $t\to\tfrac12$ and $v\to-1$. Then $\zeta\to1$ and $E_+\to-E_h/2$, the hydrogen atom.
- For $R\to0$, $S,j,k\to1$. Without the proton repulsion, the electronic energy tends to $E_h(\zeta^2/2-2\zeta)$. Its minimum is at $\zeta=2$ with energy $-2E_h$, the value for one electron at a nucleus of charge $2e$. The fixed exponent $\zeta=1$ would give $-\tfrac32E_h$.

The contracted orbital at the equilibrium distance lies between these limits. The change from 2 to 1 is not monotonic, however: at fixed $R$ the best exponent drops slightly below 1 beyond about $5.2\,a_0$ (it is 0.995 at $6\,a_0$) and then approaches 1 from below.

### (e) Kinetic energy, potential energy and what is missing

Let $T=\zeta^2tE_h$ and $V=\zeta vE_h$, where $V$ includes the proton repulsion. Multiplying the condition $2\zeta t+v=0$ by $\zeta E_h$ gives the virial relation at the joint minimum:

$$
2T+V=0,\qquad T=-E_+,\qquad V=2E_+ .
$$

| | $T/E_h$ | $V/E_h$ |
|---|---|---|
| atom and distant proton | 0.5 | −1 |
| minimum with $\zeta=1$ | 0.38270 | −0.94754 |
| joint minimum | 0.58651 | −1.17301 |

With $\zeta=1$ the potential energy is higher than in the atom, by $0.0525\,E_h$. The binding comes from a kinetic energy that is lower by $0.1173\,E_h$. This fall occurs at every distance: $t<\tfrac12$ is equivalent to $k<S$, that is, to $1+w<1+w+w^2/3$. The reason is the angle $\theta$ between the gradients of $\phi_a$ and $\phi_b$. The cross term $T_{ab}=\tfrac12\zeta^2E_h\int\phi_a\phi_b\cos\theta\,dV$ is smaller than $S\,T_{aa}$ because $\cos\theta<1$ away from the outer parts of the axis. The superposition therefore adds less to the kinetic energy than to the norm.

In this state $2T+V=-0.182\,E_h$, so the virial relation fails. The negative sign means that a uniform contraction lowers the energy. Carrying it out raises $T$ and lowers $V$ until both differences from the atom have changed sign. The question whether the bond is due to kinetic or potential energy thus has opposite answers in the two trial states, although both bind. The virial relation decides which balance is consistent at a true equilibrium: $T$ above and $V$ below the atomic values.

A much larger variational basis, converged for the same Hamiltonian with fixed protons, gives $R=1.9972\,a_0$ and $D=0.10263\,E_h$. Relative to this depth, the state with $\zeta=1$ recovers 63.2 percent and the one with free exponent 84.3 percent. The distance now agrees to about $0.006\,a_0$, while $0.016\,E_h$ of binding is still missing; a good bond length does not guarantee a good energy. What is left out is every distortion beyond a change of size, including the shift of charge around each proton towards the other. The reference itself omits relativity and nuclear motion, so its depth is not a dissociation energy: the zero-point vibration would first have to be subtracted.

The numerical output below lists further points of the curves.

## Calculated quantities

```
a0 = 52.9177 pm
E_h = 27.2114 eV
zeta = 1: R/a0, E_bonding/E_h, E_antibonding/E_h
  1.0  -0.28837  0.54540
  1.5  -0.49501  0.07256
  2.0  -0.55377  -0.16085
  2.5  -0.56483  -0.29064
  3.0  -0.55908  -0.36756
  4.0  -0.53687  -0.44489
  6.0  -0.50907  -0.49002
zeta = 1: binding starts beyond R = 1.5246 a0
zeta = 1 near minimum: R/a0, D/E_h
  2.40  0.064542
  2.49  0.064831
  2.50  0.064829
  2.60  0.064496
zeta = 1 minimum: R = 2.4928 a0
  S = 0.46003 (no unit)
  J = 0.39157 E_h
  K = 0.28877 E_h
  proton repulsion = 0.40115 E_h
  repulsion minus J = 0.00958 E_h
  total energy = -0.56483 E_h
  binding D = 0.06483 E_h
  kinetic = 0.38270 E_h, potential = -0.94754 E_h
  converted: R = 131.9 pm, D = 1.764 eV
same R, best zeta = 1.1547, D = 0.07894 E_h
free zeta: w, t, v, best zeta, R/a0, E/E_h
  2.30 0.38274 -0.94623 1.2361 1.8606 -0.584828
  2.40 0.38252 -0.94706 1.2379 1.9387 -0.586195
  2.48 0.38266 -0.94748 1.2380 2.0032 -0.586507
  2.60 0.38335 -0.94785 1.2363 2.1031 -0.585896
  2.70 0.38434 -0.94800 1.2333 2.1893 -0.584580
joint minimum: w = 2.4801, zeta = 1.2380 (no unit)
  R = 2.0033 a0
  S = 0.46308 (no unit)
  J = 0.48700 E_h
  K = 0.36076 E_h
  total energy = -0.58651 E_h
  binding D = 0.08651 E_h
  kinetic = 0.58651 E_h, potential = -1.17301 E_h
  converted: R = 106.0 pm, D = 2.354 eV
converged reference: R = 1.9972 a0, D = 0.10263 E_h
share of reference D, zeta = 1: 63.2 percent
share of reference D, free zeta: 84.3 percent
```
